# Valley splitting at a sharp Si/SiO2 barrier: linearity in field: test program

```python
# Valley splitting of the lowest subband at a sharp barrier.
# Result under test, to leading order in a layer much wider than the entries
# of l and the inverse valley separation:
# splitting = 2*|l_offdiag| * <dV/dz>, with l a length
# matrix of the interface; for a uniform two-valley chain and a sharp step
# 2*|l_offdiag| = a/|sin(phi)|, independent of the barrier height.
# a: layer spacing, phi = k0*a: valley phase, V: potential energy in silicon,
# h = hbar^2/(2m). Energies in meV, lengths in nm; 1 meV/nm <-> 1 MV/m.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eig_banded
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

mass_ratio = 0.9
a = 0.136
phi = 0.85 * np.pi / 2
barrier = 3000.0
h = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e3 * 1e18
c0, s0 = np.cos(phi), np.sin(phi)
u = h / (4 * a**2 * s0**2)          # second-neighbour hopping
v = -4 * u * c0                     # nearest-neighbour hopping
onsite = 2 * u + 4 * u * c0**2      # puts the valley minimum at zero
n_barrier, n_silicon = 70, 420
depth = a * np.arange(n_silicon)


def lowest_pair(potential, height=barrier, extra=0.0):
    """Two lowest chain states; extra is added on the first silicon layer."""
    site = np.concatenate([np.full(n_barrier, height), potential])
    site[n_barrier] += extra
    bands = np.zeros((3, site.size))
    bands[0] = onsite + site
    bands[1, :-1] = v
    bands[2, :-2] = u
    return eig_banded(bands, lower=True, select='i', select_range=(0, 1))


def splitting(field, height=barrier, extra=0.0):
    energies, _ = lowest_pair(field * depth, height, extra)
    return energies[1] - energies[0]


def length_matrix(height, extra=0.0):
    """Interface matrix from the zero-field threshold recursion."""
    start, stop = -12, 6
    sites = np.arange(start, stop)
    pot = np.where(sites < 0, height, 0.0)
    pot[sites == 0] += extra
    psi = np.zeros((sites.size, 2), complex)
    for col, sign in enumerate((1, -1)):
        x = c0 + sign * 1j * np.sqrt(height / (4 * u))
        root = x + np.sqrt(x * x - 1)
        if abs(root) < 1:
            root = 1 / root
        psi[:4, col] = root ** np.arange(4)
    for j in range(2, sites.size - 2):
        psi[j + 2] = -(v * (psi[j + 1] + psi[j - 1]) + u * psi[j - 2]
                       + (onsite + pot[j]) * psi[j]) / u
    n = np.arange(1, 5)
    wave = np.exp(1j * phi * n)
    basis = np.column_stack([wave, wave.conj(), n * wave, n * wave.conj()])
    coef = np.linalg.solve(basis, psi[(sites >= 1) & (sites <= 4)])
    return a * coef[:2] @ np.linalg.inv(coef[2:])


# Dispersion near the valley: finite differences against the expansion.
def band(p):
    return onsite + 2 * v * np.cos(p) + 2 * u * np.cos(2 * p)


d = 0.01
second = (band(phi + d) - 2 * band(phi) + band(phi - d)) / d**2
third = (band(phi + 2 * d) - 2 * band(phi + d) + 2 * band(phi - d)
         - band(phi - 2 * d)) / (2 * d**3)
assert abs(second / (2 * h / a**2) - 1) < 1e-3
assert abs(third / (6 * h / a**2 * c0 / s0) - 1) < 1e-3

print(f"mass: {mass_ratio:.2f} electron masses")
print(f"layer spacing a: {a:.3f} nm")
print(f"valley phase phi: {phi:.5f} rad")
print(f"valley wave number k0: {phi / a:.4f} 1/nm")
print(f"hbar^2/(2m): {h:.3f} meV nm^2")
print(f"hopping u: {u:.2f} meV")
print(f"hopping v: {v:.2f} meV")
print(f"barrier height: {barrier:.0f} meV")

# Interface matrix: sharp-step formula and current conservation.
slope = a / abs(s0)
for height in (300.0, 1000.0, 3000.0, 10000.0):
    ell = length_matrix(height)
    assert abs(2 * abs(ell[0, 1]) / slope - 1) < 1e-7
    assert abs(ell[0, 1] - ell[1, 0].conjugate()) < 1e-7
    assert abs(ell[0, 0] - ell[1, 1].conjugate()) < 1e-7
    assert abs(ell[0, 0].imag - a * c0 / (2 * s0)) < 1e-7
ell = length_matrix(barrier)
print(f"|l_offdiag| from recursion: {abs(ell[0, 1]):.5f} nm")
print(f"Re l_diag from recursion: {ell[0, 0].real:.5f} nm")
print(f"Im l_diag from recursion: {ell[0, 0].imag:.5f} nm")
print(f"a/|sin phi|: {slope:.5f} nm")

# Force balance of the envelope: hard wall, then finite barrier.
example_field = 10.0
airy_length = (h / example_field) ** (1 / 3)
zero = -ai_zeros(1)[0][0]
norm = quad(lambda z: airy(z / airy_length - zero)[0]**2,
            0, 18 * airy_length, epsabs=1e-12)[0]
wall_force = h * (airy(-zero)[1] / airy_length)**2 / norm
assert abs(wall_force / example_field - 1) < 1e-6


def mismatch(x):
    kappa = np.sqrt((barrier - x * example_field * airy_length) / h)
    return airy(-x)[1] / airy_length - kappa * airy(-x)[0]


x_fin = brentq(mismatch, 1.1, zero, xtol=1e-13)
e_fin = x_fin * example_field * airy_length
kappa_fin = np.sqrt((barrier - e_fin) / h)
inside = quad(lambda z: airy(z / airy_length - x_fin)[0]**2,
              0, 18 * airy_length, epsabs=1e-12)[0]
total = inside + airy(-x_fin)[0]**2 / (2 * kappa_fin)
density0 = airy(-x_fin)[0]**2 / total
assert abs(barrier * density0 / (example_field * inside / total) - 1) < 1e-6
print(f"Airy length at 10 MV/m: {airy_length:.4f} nm")
print(f"hard-wall energy at 10 MV/m: "
      f"{zero * example_field * airy_length:.3f} meV")
print(f"hard-wall (h f'(0)^2) at 10 MV/m: {wall_force:.5f} meV/nm")
print(f"finite-barrier f(0)^2 at 10 MV/m: {density0:.6f} 1/nm")
print(f"finite-barrier U f(0)^2 at 10 MV/m: {barrier * density0:.5f} meV/nm")

# Linearity in the field: diagonalization against the formula.
fields = np.array([1.0, 2.0, 5.0, 10.0, 20.0, 40.0])
direct = np.array([splitting(f) for f in fields])
deviation = direct / (slope * fields) - 1
for f, gap, dev in zip(fields, direct, deviation):
    print(f"F={f:.0f} MV/m: diagonalized {gap:.5f} meV, "
          f"formula {slope * f:.5f} meV, deviation {100 * dev:.3f} %")
exponent = np.log(direct[1] / direct[0]) / np.log(2)
print(f"local power of F between 1 and 2 MV/m: {exponent:.5f}")
assert abs(deviation[0]) < 0.01 and np.max(np.abs(deviation)) < 0.08
assert abs(deviation[0]) < abs(deviation[-1])
assert abs(exponent - 1) < 0.02
main = slope * example_field
print(f"main result at 10 MV/m: {main:.4f} meV = "
      f"{main * 1e-3 * const.e / const.k:.3f} K")

# Barrier height drops out.
for height in (300.0, 1000.0, 10000.0):
    gap = splitting(2.0, height)
    print(f"F=2 MV/m, barrier {height:.0f} meV: splitting {gap:.5f} meV")
    assert abs(gap / (2.0 * slope) - 1) < 0.03

# Adding 500 meV on the first silicon layer changes the coefficient, and the
# splitting stays nearly linear. An attractive layer that brings an interface
# state close to threshold can break the linearity.
extra = 500.0
slope_changed = 2 * abs(length_matrix(barrier, extra)[0, 1])
print(f"energy added on first silicon layer: {extra:.0f} meV")
print(f"changed interface 2|l_offdiag|: {slope_changed:.5f} nm")
assert abs(slope_changed / slope - 1) > 0.05
for f in (1.0, 4.0):
    gap = splitting(f, barrier, extra)
    print(f"changed interface, F={f:.0f} MV/m: diagonalized {gap:.5f} meV, "
          f"formula {slope_changed * f:.5f} meV")
    assert abs(gap / (slope_changed * f) - 1) < 0.04

# Self-consistent Hartree layer: the mean field sets the splitting.
n_dep, n_inv, eps_r = 1e15, 4e15, 12.0
unit_force = const.e / (const.epsilon_0 * eps_r) * 1e-6
potential = unit_force * (n_dep + n_inv / 2) * depth
for iteration in range(100):
    energies, states = lowest_pair(potential)
    density = np.mean(states**2, axis=1)
    charge = np.cumsum(density)[n_barrier:]
    force = unit_force * (n_dep + n_inv * (1 - charge))
    new = np.concatenate([[0.0], a * np.cumsum(force[:-1])])
    change = np.max(np.abs(new - potential))
    if change < 1e-7:
        break
    potential = 0.5 * potential + 0.5 * new
assert change < 1e-7
gap = energies[1] - energies[0]
mean_force = unit_force * (n_dep + n_inv / 2)
surface_force = unit_force * (n_dep + n_inv)
print(f"relative permittivity: {eps_r:.1f}")
print(f"depletion density: {n_dep:.1e} 1/m^2")
print(f"inversion density: {n_inv:.1e} 1/m^2")
print(f"surface field: {surface_force:.4f} MV/m")
print(f"mean field: {mean_force:.4f} MV/m")
print(f"Hartree layer, diagonalized splitting: {gap:.5f} meV")
print(f"Hartree layer, formula with mean field: {slope * mean_force:.5f} meV")
print(f"Hartree layer, formula with surface field: "
      f"{slope * surface_force:.5f} meV")
assert abs(gap / (slope * mean_force) - 1) < 0.04
assert abs(gap / (slope * surface_force) - 1) > 0.2

print("checks complete")
```

Output:

```
mass: 0.90 electron masses
layer spacing a: 0.136 nm
valley phase phi: 1.33518 rad
valley wave number k0: 9.8175 1/nm
hbar^2/(2m): 42.333 meV nm^2
hopping u: 605.17 meV
hopping v: -565.10 meV
barrier height: 3000 meV
|l_offdiag| from recursion: 0.06993 nm
Re l_diag from recursion: 0.24983 nm
Im l_diag from recursion: 0.01633 nm
a/|sin phi|: 0.13986 nm
Airy length at 10 MV/m: 1.6177 nm
hard-wall energy at 10 MV/m: 37.823 meV
hard-wall (h f'(0)^2) at 10 MV/m: 10.00000 meV/nm
finite-barrier f(0)^2 at 10 MV/m: 0.003333 1/nm
finite-barrier U f(0)^2 at 10 MV/m: 9.99801 meV/nm
F=1 MV/m: diagonalized 0.13988 meV, formula 0.13986 meV, deviation 0.012 %
F=2 MV/m: diagonalized 0.27978 meV, formula 0.27973 meV, deviation 0.019 %
F=5 MV/m: diagonalized 0.69956 meV, formula 0.69932 meV, deviation 0.033 %
F=10 MV/m: diagonalized 1.39935 meV, formula 1.39864 meV, deviation 0.051 %
F=20 MV/m: diagonalized 2.79941 meV, formula 2.79729 meV, deviation 0.076 %
F=40 MV/m: diagonalized 5.60084 meV, formula 5.59458 meV, deviation 0.112 %
local power of F between 1 and 2 MV/m: 1.00010
main result at 10 MV/m: 1.3986 meV = 16.231 K
F=2 MV/m, barrier 300 meV: splitting 0.27945 meV
F=2 MV/m, barrier 1000 meV: splitting 0.27974 meV
F=2 MV/m, barrier 10000 meV: splitting 0.27979 meV
energy added on first silicon layer: 500 meV
changed interface 2|l_offdiag|: 0.03940 nm
changed interface, F=1 MV/m: diagonalized 0.03942 meV, formula 0.03940 meV
changed interface, F=4 MV/m: diagonalized 0.15780 meV, formula 0.15759 meV
relative permittivity: 12.0
depletion density: 1.0e+15 1/m^2
inversion density: 4.0e+15 1/m^2
surface field: 7.5396 MV/m
mean field: 4.5238 MV/m
Hartree layer, diagonalized splitting: 0.63290 meV
Hartree layer, formula with mean field: 0.63272 meV
Hartree layer, formula with surface field: 1.05453 meV
checks complete
```
